\section*{Tunnelling levels of the mobile interstitial in the silicon G centre}

\section{The problem}

The G centre in silicon consists of two carbon atoms on neighbouring lattice sites and one extra silicon atom, the interstitial, lodged between them. The line through the carbon atoms is a $[111]$ direction. The interstitial does not sit on this line. It rests in one of six equivalent wells arranged around it, and it can tunnel from each well to the next.

Take a single, non-degenerate electronic state of the centre, and describe the motion around the line by an angle $\phi$ with the model Hamiltonian
\begin{equation}
H=-B\frac{d^2}{d\phi^2}+\frac{V_0}{2}\left(1-\cos 6\phi\right),\qquad B=\frac{\hbar^2}{2Mr^2}.
\label{eq:ring}
\end{equation}
The wells lie at $\phi_j=j\pi/3$ with $j=0,\dots,5$. Use the rough values $M=28\,$u for the moving mass, $r=0.070$ nm for the ring radius and $V_0=30$ meV for the barrier. They give $B=0.1523$ meV.

(a) Into how many levels do the six well states combine, and what are the degeneracies? (b) How large are the spacings? (c) What would spoil the pattern?

\section{A tempting solution}

The interstitial moves on a ring, and the states of a particle on a ring are $e^{im\phi}/\sqrt{2\pi}$ with integer $m$. The mean of the potential over the ring is $V_0/2$, a constant that shifts all levels alike. What remains is the kinetic energy,
\begin{equation}
E_m=Bm^2 ,\qquad m=0,\pm1,\pm2,\pm3,\dots
\end{equation}
The four lowest levels are then $0$, $B$, $4B$ and $9B$, with degeneracies one, two, two and two. Their spacings $B$, $3B$ and $5B$ are $0.15$, $0.46$ and $0.76$ meV.

\section{Where it fails}

The count gives a warning: these four levels hold seven states, while six wells with one state each supply six. The fault is the replacement of the potential by its mean. Writing $\cos6\phi=(e^{6i\phi}+e^{-6i\phi})/2$, we find the matrix elements of (\ref{eq:ring}) between plane waves:
\begin{equation}
\langle m|H|m\rangle=Bm^2+\frac{V_0}{2},\qquad
\langle m\pm6|H|m\rangle=-\frac{V_0}{4}.
\label{eq:pw}
\end{equation}
The second element connects $m=3$ with $m=-3$, two states of equal kinetic energy. Even a weak barrier therefore mixes them fully, into $\cos3\phi$ and $\sin3\phi$, with first-order energies
\begin{equation}
9B+\frac{V_0}{2}\mp\frac{V_0}{4}.
\end{equation}
The lower state, $\cos3\phi$, has its largest density in the wells; the upper one, $\sin3\phi$, vanishes at the well centres. The last pair is thus split, and one of its members leaves the lowest group of six.

The spacings are wrong as well. The coupling $V_0/4=7.5$ meV exceeds $36B=5.5$ meV, the kinetic energy difference between $m=0$ and $m=\pm6$, so the barrier is no small correction.

It is useful to see where the free ring is at least a good starting point for perturbation theory. Lower the barrier to $1$ meV with $B$ held fixed, and write $v=V_0/4=0.25$ meV. In second order, each coupled state contributes $v^2$ divided by an energy difference:
\begin{align}
E_0&=\frac{V_0}{2}-\frac{2v^2}{36B},\\
E_1&=\frac{V_0}{2}+B-\frac{v^2}{48B}-\frac{v^2}{24B},\\
E_3&=\frac{V_0}{2}+9B-v-\frac{v^2}{72B}.
\end{align}
The denominators for $m=1$ come from $m=7$ and $m=-5$, since $49-1=48$ and $25-1=24$. That for $\cos3\phi$ comes from $\cos9\phi$, since $81-9=72$. Subtraction gives
\begin{align}
E_1-E_0&=B-\frac{v^2}{144B}=0.149\ \text{meV},\\
E_3-E_0&=9B-v+\frac{v^2}{24B}=1.138\ \text{meV}.
\end{align}
Their ratio is $7.61$, in agreement with the numerical diagonalization. The free ring would give $9$. At the $30$ meV barrier of the problem the ratio is $4.01$, and the opposite starting point, a particle localized in a well, is the right one.

\section{The right solution}

\subsection{Why the six wells are equivalent}

Put the origin midway between the carbon atoms and measure lengths in eighths of the cubic lattice constant. The carbon atoms are at $\pm(1,1,1)$. The lattice has no proper sixfold axis here, but it is unchanged by the operation
\begin{equation}
S:\ (x,y,z)\to-(z,x,y),
\end{equation}
a threefold turn about $[111]$ combined with inversion. To see this, note that the atoms of one sublattice are at $4\mathbf n-(1,1,1)$ and those of the other at $4\mathbf n+(1,1,1)$, where $\mathbf n$ has integer components with an even sum. Permuting the components preserves each set; inversion exchanges the sets. It also exchanges the two carbon atoms, which are alike if they are the same isotope.

Apply $S$ repeatedly to a point in the direction $(1,1,-2)$, which is perpendicular to $[111]$:
\begin{equation}
(1,1,-2)\to(2,-1,-1)\to(1,-2,1)\to(-1,-1,2)\to\cdots
\end{equation}
After six steps the point returns. Successive directions have scalar product $3$ and squared length $6$, so the angle between them has cosine $1/2$ and equals $60^\circ$. One symmetry operation thus carries each well into the next. All six well energies are equal, and so are all six neighbour couplings. A well may also lie slightly above the midplane; its neighbours then lie equally far below it, and the argument is unchanged.

\subsection{The levels}

Let $|j\rangle$ be orthonormal states, one localized in each well, with $j+6$ meaning the same well as $j$. Set the common well energy to zero and keep hopping between neighbours:
\begin{equation}
H|j\rangle=-t\left(|j-1\rangle+|j+1\rangle\right).
\end{equation}
Without a magnetic field the nuclear wavefunctions can be chosen real, so $t$ is real. We also assume that the electronic state returns to itself, sign included, when the interstitial completes a circuit.

For $|\psi\rangle=\sum_jc_j|j\rangle$, the component of $H|\psi\rangle=E|\psi\rangle$ on well $j$ is
\begin{equation}
Ec_j=-t\left(c_{j-1}+c_{j+1}\right).
\end{equation}
The same equation holds at every well, which suggests a constant phase step, $c_j=e^{iqj}/\sqrt6$. Dividing by $c_j$ gives
\begin{equation}
E=-t\left(e^{-iq}+e^{iq}\right)=-2t\cos q .
\end{equation}
The ring closes if $c_{j+6}=c_j$, that is $e^{6iq}=1$, so
\begin{equation}
q=\frac{\pi k}{3},\qquad E_k=-2t\cos\frac{\pi k}{3},
\label{eq:levels}
\end{equation}
with integer $k$. Raising $k$ by six changes each $c_j$ by the factor $e^{2\pi ij}=1$, so there are six different choices, $k=0,\pm1,\pm2,3$. They are orthogonal: the overlap of $k$ and $k'$ is a geometric sum with ratio $\rho=e^{i\pi(k'-k)/3}\neq1$, equal to $(1-\rho^6)/[6(1-\rho)]=0$. Six orthogonal states fill the six-dimensional space, and none is missing.

With $\cos(\pi/3)=1/2$ and $\cos(2\pi/3)=-1/2$, equation (\ref{eq:levels}) gives
\begin{equation}
\begin{array}{lcc}
k & E_k & \text{degeneracy}\\
0 & -2t & 1\\
\pm1 & -t & 2\\
\pm2 & +t & 2\\
3 & +2t & 1
\end{array}
\end{equation}
The pairs are waves running round the ring in opposite senses. At $k=3$ the amplitudes alternate in sign, $c_j\propto(-1)^j$, and reversing the sense gives the same state. This is why the top level is single.

Two sums check the result. The energies add up to zero, as the vanishing diagonal of $H$ requires. Their squares add up to $(4+2+2+4)t^2=12t^2$, which matches the twelve off-diagonal elements of size $t$. If $t$ were negative, the levels would change places in pairs, because $\cos[\pi(k+3)/3]=-\cos(\pi k/3)$, but the sequence of degeneracies from the bottom up would stay the same.

\subsection{The size of $t$, and the neglected longer hops}

By (\ref{eq:pw}), the potential connects values of $m$ that differ by six. The ring Hamiltonian therefore splits into six blocks, $m=k+6n$, one for each $k$. Let $\psi_k$ be the lowest state of its block, with energy $E_k$ and with its phase chosen so that $\psi_k(0)>0$. The combinations
\begin{equation}
w_j=\frac{1}{\sqrt6}\sum_k e^{-i\pi kj/3}\,\psi_k
\end{equation}
are orthonormal. For the numbers of the problem, $w_0$ has $99.99\%$ of its probability within its own well, so these are the localized states that were assumed. Their neighbour matrix element is
\begin{equation}
\langle w_j|H|w_{j+1}\rangle=\frac16\sum_kE_k\cos\frac{\pi k}{3}
=\frac{E_0+E_1-E_2-E_3}{6}=-t ,
\label{eq:t}
\end{equation}
where each pair $\pm k$ has been counted twice.

Diagonalizing the ring Hamiltonian gives, relative to the mean of the six energies, $-4.868$, $-2.438$, $2.434$ and $4.876\ \mu$eV, with degeneracies one, two, two and one. Equation (\ref{eq:t}) then yields
\begin{equation}
t=\frac{4.876+2.434+2.438+4.868}{6}\ \mu\text{eV}=2.44\ \mu\text{eV},
\end{equation}
or $t/h=0.59$ GHz. The spacings $t$, $2t$, $t$ are $2.4$, $4.9$ and $2.4\ \mu$eV. The tempting solution put the first spacing at $B=152\ \mu$eV, about sixty times too high.

The small departures from $\pm t$ and $\pm2t$ come from longer hops. With amplitudes $t_2$ and $t_3$ to second and third neighbours, the same trial solution gives
\begin{equation}
E_k=-2t\cos\frac{\pi k}{3}-2t_2\cos\frac{2\pi k}{3}-t_3\cos\pi k .
\end{equation}
The last term has no factor two because the opposite well is reached once, not from two sides. Every term is even in $k$, so the pairs survive; the spacings do not stay in the ratio $1:2:1$. Here $t_2/t=-8\times10^{-4}$, and $t_3/t$ is far smaller. From $E_1-E_0\approx t+3t_2$ and $E_3-E_0\approx4t$, the ratio of the two is $4/(1-0.0024)=4.01$, the value found above.

\section{What spoils the pattern}

\subsection{A sign change on closure}

If the electronic wavefunction returned with its sign reversed after one circuit, closure would require $e^{6iq}=-1$. Then $q=\pm\pi/6,\pm\pi/2,\pm5\pi/6$, and the levels would be $-\sqrt3\,t$, $0$ and $+\sqrt3\,t$, each double. The answer to (a) therefore depends on the electronic state as well as on the number of wells.

\subsection{Strain}

A uniform strain along $[111]$ leaves the operation $S$ intact and the wells equal. A strain that removes the threefold symmetry does not. As an example, take one that gives the well energies $d\cos(2\pi j/3)$, as a strain along a cubic axis does apart from a common shift, and keep $t$ unchanged. Between states of the site model its matrix element is
\begin{equation}
\frac{d}{6}\sum_j\cos\frac{2\pi j}{3}\,e^{i\pi(k-k')j/3}=\frac d2
\quad\text{if }k-k'=\pm2\ (\text{modulo }6),
\end{equation}
and zero otherwise. It connects $1$ with $-1$, and also $2$ with $-2$, because $4$ and $-2$ differ by six. Within each pair the matrix has zero diagonal and off-diagonal elements $d/2$. The shifts are $\pm d/2$, and each pair splits by $d$ as long as $d\ll t$.

In the next order, the sum state of the pair $k=\pm1$ is coupled to $k=3$ by $\sqrt2\,d/2$ across a gap $3t$, and is lowered by $d^2/(6t)$. The sum state of $k=\pm2$ is raised by the same amount through $k=0$. For $d=1\ \mu$eV this correction is $0.07\ \mu$eV, and the predicted splittings are $0.93$ and $1.07\ \mu$eV. Diagonalization gives $0.93$ and $1.06\ \mu$eV.

With a rough coupling of $1$ eV per unit strain, $d=1\ \mu$eV corresponds to a strain of $10^{-6}$. At a strain of $10^{-5}$, $d=10\ \mu$eV exceeds $t$ and the ring is broken up: two opposite wells are raised to $+10\ \mu$eV, and the other four, at $-5\ \mu$eV, form two adjacent pairs. Two of the computed levels, $-7.44$ and $-2.56\ \mu$eV, are the values $-5\mp2.44\ \mu$eV of such a pair, and no degeneracy is left.

\subsection{Barrier, mass and temperature}

The value of $t$ is much less certain than the degeneracies. Under the barrier, with the energy of the particle neglected, (\ref{eq:ring}) gives a decay rate $\sqrt{V/B}$ per radian. Since $V=V_0\sin^23\phi$, the tunnelling exponent from one well to the next is
\begin{equation}
\int_0^{\pi/3}\sqrt{\frac{V_0}{B}}\,\sin3\phi\,d\phi=\frac23\sqrt{\frac{V_0}{B}}=9.4 .
\end{equation}
A moment of inertia $20\%$ larger, at fixed barrier, raises the exponent by the factor $\sqrt{1.2}$, that is by $0.89$, and should reduce $t$ by about $e^{-0.89}=0.41$. The computed $t$ falls to $0.96\ \mu$eV, a factor $0.40$. With mass and radius fixed, barriers of $20$ and $40$ meV give $9.7$ and $0.72\ \mu$eV.

At $4$ K, $k_{\mathrm B}T=345\ \mu$eV is far above the total width of $9.7\ \mu$eV. The four levels hold $0.17$, $0.34$, $0.33$ and $0.16$ of the population, close to their shares of the six states. The next group of levels lies $11$ meV higher and is empty at $4$ K; at $30$ K its Boltzmann factor is $0.014$. A rough classical rate over the barrier, with this $11$ meV divided by $h$ as attempt frequency and an activation energy of $24$ meV, measured to the barrier top from the lowest level, which lies $6$ meV above the well bottom, is negligible at $4$ K but reaches $0.25$ GHz at $30$ K. Each well has two exits, so this means about $0.9$ activated hops in the time $h/t=1.7$ ns after which the coherent motion of the site model repeats; at $30$ K that motion is damped within a period or two. The matching level broadening, $\hbar$ times the total escape rate, is $0.33\ \mu$eV, still well below the spacing $t$; in this estimate it reaches $t$ near $38$ K.

\subsection{The real centre}

The mass, radius and barrier used here are rough model values, not measurements. In the real centre the carbon atoms recoil as the interstitial moves, which changes the effective inertia; the estimates above show that modest changes of inertia or barrier move $t$ by factors of two to four. The assumption of equal wells is delicate too: in this model, with its rough strain coupling, a strain of $10^{-5}$ that removes the threefold symmetry already outweighs the tunnelling. Different isotopes around the centre can also make the wells unequal, through their zero-point energies. This effect and damping by phonons are left out and have not been sized. An optical line joins two electronic states, each with its own barrier and its own $t$, so the four levels found here are not by themselves the optical spectrum. The barriers need not be alike: in this model a barrier near $90$ meV brings $t$ below $0.01\ \mu$eV, so the sizes found above apply only to a state whose barrier is near $30$ meV. The computed values are collected in the numerical output below.

\section*{Values computed for the example and the checks}
\begin{verbatim}
levels in units of t: [-2. -1.  1.  2.]
degeneracies: [1, 2, 2, 1]
sign-changed ring, levels/t: [-1.7321  0.      1.7321]
sign-changed ring, degeneracies: [2, 2, 2]
moving mass = 28.0 u (rough)
ring radius = 0.070 nm (rough)
barrier V0 = 30.0 meV (rough)
rotational constant B = 0.1523 meV
lowest ring level above well bottom = 6.043 meV
neighbour hopping t = 2.4358 ueV
t/h = 0.5890 GHz
t2/t1 = -8.15e-04, t3/t1 = 2.07e-06
four levels of site model (ueV): [-4.8716 -2.4358  2.4358  4.8716]
four levels of ring particle, mean removed (ueV): [-4.8676 -2.4378  2.4338  4.8756]
ring-particle degeneracies: [1, 2, 2, 1]
site-model gaps (ueV): [2.4358 4.8716 2.4358]
total width, ring particle = 9.7432 ueV
total width, Mathieu values = 9.7432 ueV
hopping element by quadrature = -2.4358 ueV
weight of well state in own well = 0.999944
(E3-E0)/(E1-E0) at 30 meV barrier = 4.0098
(E3-E0)/(E1-E0) at 1 meV barrier = 7.6114
t with barrier 20 meV = 9.7218 ueV
t with barrier 40 meV = 0.7223 ueV
t with 20% larger moment of inertia = 0.9629 ueV
strain coupling = 1.0 eV per unit strain (rough)
strain 1e-07: d = 0.10 ueV, levels (ueV): [-4.872 -2.486 -2.386  2.386  2.486  4.872]
strain 1e-06: d = 1.00 ueV, levels (ueV): [-4.935 -2.936 -2.008  1.936  2.999  4.944]
strain 1e-05: d = 10.00 ueV, levels (ueV): [-8.092 -7.436 -3.447 -2.564 10.656 10.882]
gap to next torsional band = 11.115 meV
4 K: kT = 344.7 ueV, populations of four levels: [0.169  0.3357 0.331  0.1643]
4 K: Boltzmann factor of next torsional band = 9.89e-15
4 K: rough classical rate over barrier = 1.76e-27 GHz
30 K: kT = 2585.2 ueV, populations of four levels: [0.167  0.3336 0.333  0.1664]
30 K: Boltzmann factor of next torsional band = 1.36e-02
30 K: rough classical rate over barrier = 2.54e-01 GHz
\end{verbatim}
